# Minimum Etch Selectivity for a Limited Worst-Case Stop-Layer Loss

## The problem

A tungsten film on a wafer is removed in hydrogen peroxide. Beneath it lies a titanium nitride layer, 3 nm thick, which is meant to stop the etch but is itself slowly attacked. The data are rough or assumed values:

- The film has nominal thickness $h=50$ nm. Local thicknesses lie between $h(1-a)$ and $h(1+a)$, with $a=0.04$.
- The film etches at the nominal rate $r=20$ nm/min. Local rates lie between $r(1-b)$ and $r(1+b)$, with $b=0.05$.
- The bare stop layer etches at the nominal rate $s$. Local rates lie between $s(1-c)$ and $s(1+c)$, with $c=0.10$.
- After the last point of the wafer has cleared, the etch continues for a further fraction $D=0.20$ of the time elapsed so far. This is the overetch.

The stop layer may lose at most $L=1.0$ nm at any point. What is the smallest selectivity $S=r/s$ that guarantees this?

The fractions $a$, $b$ and $c$ are half-ranges, (max − min)/(max + min), and each nominal value is the midpoint of its range. Rates are taken as constant in time, and the stop layer at a point starts to etch at the moment when the film there is gone. Nothing is known about where on the wafer the thick, thin, fast and slow places lie.

## A tempting solution

The last point to clear is one where the film is thickest and etches most slowly. It clears at

$$t_{\rm late}=\frac{h(1+a)}{r(1-b)}=150.0\ {\rm s}\times\frac{1.04}{0.95}=164.21\ {\rm s},$$

where 150.0 s is the nominal clearing time $h/r$. The etch therefore ends at

$$T=(1+D)\,t_{\rm late}=1.20\times164.21\ {\rm s}=197.05\ {\rm s}.$$

The stop layer is attacked during the overetch, which lasts $197.05-164.21=32.84$ s. Where it etches fastest it loses $s(1+c)\times32.84$ s. Setting this equal to $L$ and writing $s=r/S$ gives

$$S=\frac{r(1+c)}{L}\times 32.84\ {\rm s}=\frac{20\times1.10}{1.0}\times\frac{32.84}{60}=12.0 .$$

All three nonuniformities have been used, each at its unfavourable end, so the answer looks safe.

## Where it goes wrong

The process time $T$ is right. The fault is in the sentence "the stop layer is attacked during the overetch". That is true at the point that clears last. Everywhere else the stop layer was already bare while the wafer was waiting for that point.

The solution takes the end of the exposure from the slowest point and its beginning from the same point. The largest loss that the ranges allow occurs at a different place, where the film is thin and etches quickly. There the stop layer is bare from

$$t_{\rm early}=\frac{h(1-a)}{r(1+b)}=150.0\ {\rm s}\times\frac{0.96}{1.05}=137.14\ {\rm s}$$

onwards. Its exposure lasts $197.05-137.14=59.91$ s, not 32.84 s. With a selectivity of 12.0 the loss there could reach $59.91/32.84=1.82$ times the limit, or 1.8 nm out of a 3 nm layer.

## The right solution

**The loss at one point.** Let a point have film thickness $h_{\rm loc}$, film rate $r_{\rm loc}$ and stop-layer rate $s_{\rm loc}$. It clears at $t=h_{\rm loc}/r_{\rm loc}$, and by the end of the etch its stop layer has lost

$$\text{loss}=s_{\rm loc}\,(T-t).$$

This holds as long as the stop layer is not used up, which is assured here because the permitted loss is less than the layer thickness.

**The worst case.** Both factors are non-negative, since the etch ends after every point has cleared. The product can therefore be bounded by taking each factor at its own largest value:

- $s_{\rm loc}$ is at most $s(1+c)$.
- $T$ is at most $(1+D)\,t_{\rm late}$, because no point can clear later than $t_{\rm late}$.
- $t$ is at least $t_{\rm early}$, because no point can clear sooner.

Hence, for every wafer within the stated ranges,

$$\text{loss}\le s(1+c)\left[(1+D)\frac{h(1+a)}{r(1-b)}-\frac{h(1-a)}{r(1+b)}\right].$$

The bound is reached if one point is thick and slow while another is thin and fast and has a fast-etching stop layer. The data do not exclude such a wafer, so a guarantee has to cover it.

**The selectivity.** Put $s=r/S$. The rate $r$ cancels, because a faster film etch at fixed $S$ shortens all times and speeds up the stop-layer attack in the same ratio. Requiring the right-hand side to be at most $L$ gives

$$S\ge\frac{h}{L}(1+c)\left[\frac{(1+D)(1+a)}{1-b}-\frac{1-a}{1+b}\right].$$

Bring the two fractions to the common denominator $(1-b)(1+b)=1-b^2$. The numerator becomes

$$(1+D)(1+a)(1+b)-(1-a)(1-b).$$

Separate the part without $D$ and multiply it out:

$$(1+a)(1+b)-(1-a)(1-b)=(1+a+b+ab)-(1-a-b+ab)=2(a+b).$$

The products $ab$ cancel. The part with $D$ remains as it stands, and the result is

$$\boxed{S_{\min}=\frac{h}{L}\,(1+c)\,\frac{2(a+b)+D(1+a)(1+b)}{1-b^2}}$$

**The numbers.** The numerator is $2\times0.09+0.20\times1.04\times1.05=0.3984$. Division by $1-0.05^2=0.9975$ gives 0.3994, and

$$S_{\min}=50\times1.10\times0.3994=21.97\approx22 .$$

The nominal stop-layer rate may be at most $20/21.97=0.91$ nm/min. At its fastest place the layer then etches at 1.00 nm/min, and in 59.91 s it loses the permitted 1.0 nm.

## Reading the formula

**Separate shares.** If only the thickness varies, and there is no overetch, $S_{\min}=2ah/L=4.00$. If only the film rate varies, $S_{\min}=2bh/[L(1-b^2)]=5.01$. The factor 2 appears because the difference between the two extremes counts, not the deviation of one of them from the nominal value.

For a perfectly uniform wafer with overetch, $S_{\min}=Dh/L=10.00$. These three shares add up to 19.01. Acting together, still with $c=0$, they require 19.97, mainly because the overetch is a fraction of the slowest clearing time and not of the nominal one. The factor $1+c=1.10$ then gives 21.97.

**No overetch.** With $D=0$ and the other data unchanged, the requirement is 9.92. This is not zero, even though the etch stops at the very moment when the last film disappears. No choice of end time that clears the whole wafer can bring the guaranteed requirement below this value.

**Small spreads.** When $a$, $b$, $c$ and $D$ are all small compared with 1, keep only their first powers. The factors $1+c$, $1/(1-b^2)$ and $(1+a)(1+b)$ then become 1, leaving

$$S_{\min}\approx\frac{h}{L}\,[\,2(a+b)+D\,]=50\times0.38=19.00 .$$

This is 14 % below the full result. The omitted second-order terms are

$$\frac{h}{L}\,\{c\,[2(a+b)+D]+D(a+b)\}=50\times(0.038+0.018)=2.8,$$

and they account for most of the gap. The short rule is suited to a first estimate, but it errs on the unsafe side.

**Large rate spread.** As $b$ approaches 1, $S_{\min}$ grows without limit. The slowest point then hardly etches, and the rest of the wafer waits for it with its stop layer bare.

## If the selectivity is already fixed

Suppose the chemistry offers only $S=15$. The question is then how much overetch is affordable. Set $S_{\min}$ equal to $S$, multiply by $L(1-b^2)/[h(1+c)]$, subtract $2(a+b)$, and divide by $(1+a)(1+b)$:

$$D_{\max}=\frac{1}{(1+a)(1+b)}\left[\frac{SL(1-b^2)}{h(1+c)}-2(a+b)\right].$$

With the numbers inserted,

$$D_{\max}=\frac{1}{1.092}\left[\frac{15\times0.9975}{55}-0.18\right]=0.084 .$$

An overetch of 8.4 % is permitted instead of 20 %. A negative $D_{\max}$ would mean that no overetch is short enough. This happens for $S$ below 9.92, the value found above for $D=0$.

## What a wafer map changes

$S_{\min}$ is the smallest guaranteed value when the ranges are all that is known. A known map can relax it.

Let $x$ be the distance from the wafer centre divided by the wafer radius, and let $u=1-2x^2$, which falls from $+1$ at the centre to $-1$ at the edge. In the three cases below the film thickness is $h(1+au)$, thick at the centre, and $D$ is held at 20 %. A simulation that removes film and stop layer in steps of 0.05 s, without using the clearing-time formulas, gives the selectivity that each map needs. The finite step makes these values too high by 0.01 to 0.02. For a vanishing step they become 21.97, 17.97 and 12.22.

1. **Slow centre, with the stop layer also slow there.** The film rate is $r(1-bu)$ and the stop-layer rate $s(1-cu)$. All unfavourable extremes are present, and the simulation requires 21.98, in agreement with $S_{\min}$.
2. **Slow centre, but with the stop layer fast there.** The stop-layer rate is now $s(1+cu)$. The edge still has the longest exposure, but its stop layer etches at $0.90\,s$ instead of $1.10\,s$. The requirement falls to 17.99.
3. **Fast centre, with the stop layer also fast there.** The rates are $r(1+bu)$ and $s(1+cu)$. The thick film now meets the high rate. The centre clears at $150.0\times1.04/1.05=148.6$ s and the edge at $150.0\times0.96/0.95=151.6$ s, so the waiting time nearly vanishes. The requirement is 12.23.

The third value is close to the 12.0 of the tempting solution. That solution counts only the overetch, and on the third map the overetch makes up 30.3 s of the longest exposure of 33.3 s. The closeness of the two numbers is partly accidental, because the tempting solution takes its overetch from a clearing time of 164.2 s, which does not occur on this map. The ranges $a$, $b$ and $c$ are the same in all three cases, so they cannot reveal which map is present.

Eight simulated wafers, each with 300 points whose three properties were drawn independently and evenly from the full ranges, were etched at $S_{\min}$. Their largest loss was 0.94 nm. This value depends on the draw, and repeated sets of eight such wafers mostly give between 0.94 and 0.98 nm. With each property set at random to one end of its range, the largest loss was 1.00 nm.

**Ranges and standard deviations.** If the quoted 4, 5 and 10 % were standard deviations, they would not be limits. To cover three standard deviations of each, use $a=0.12$, $b=0.15$ and $c=0.30$ with $D$ unchanged:

$$S_{\min}=50\times1.30\times\frac{0.54+0.20\times1.12\times1.15}{0.9775}=53.0 .$$

The definition of "nonuniformity" therefore has to be settled before the formula is used.

## The model beside a real tungsten etch

A rate of some tens of nm/min is a plausible order of magnitude for tungsten in concentrated peroxide near room temperature, but it depends on how the film was deposited and on the bath. The stop-layer rate likewise depends on the nitride. The value 0.91 nm/min is a requirement on that layer, not a property of titanium nitride. The model also leaves out several effects, whose sizes for this example follow from assumed but moderate inputs. Here $S$ remains the selectivity at the nominal bath temperature of 298 K.

- **Rinse lag.** If etching continues for 3 s before the rinse takes over, the exposure grows from 59.91 s to 62.91 s. The required selectivity rises by 5 %, to 23.1.
- **Start delay.** Suppose surface oxide holds up the film etch by $5\pm2$ s. The end of the process moves by $1.20\times7=8.4$ s and the earliest clearing by 3 s. The exposure grows by 5.4 s, and the requirement by 9 %, to 23.9.
- **Warm bath.** Let the process time be fixed in advance and the bath be 1 K too warm. With assumed activation energies of 0.5 eV for the film and 0.7 eV for the stop layer, the rates rise by factors of 1.067 and 1.095. The first point clears at $137.14/1.0672=128.5$ s, the exposure becomes 68.5 s, and the stop layer also etches faster. The requirement rises by 25 %, to 27.5.

The warm bath has the largest effect of the three. It acts in two ways: the earlier clearing lengthens the exposure by 14 %, and the stop layer etches 9.5 % faster. Either of these alone would already outweigh the start delay. If the end of the etch were instead set by observing the last clearing, all times would shrink by the film's factor, and the loss would grow only by the factor $1.0954/1.0672=1.03$.

With all three effects present and a fixed process time, the requirement is 30.9, which is 41 % above $S_{\min}$. A process designed for a selectivity of 22 could then lose 1.4 nm instead of 1.0 nm. Under these assumptions a target near 31 is the more realistic one.

The overetch also protects against the opposite error. In a bath 1 K too cold, with the same start delay, the last point clears at 182 s, before the planned end at 205 s.

Exhaustion of the peroxide at the surface can be neglected for a flat film. In the reaction

$${\rm W+3\,H_2O_2\rightarrow H_2WO_4+2\,H_2O}$$

three peroxide molecules are used per tungsten atom. At 20 nm/min, with a density of about 19 g/cm³ and a molar mass of about 184 g/mol, this consumes about $1.0\times10^{-4}$ mol/(m² s). Diffusion through a liquid layer of 50 µm, with a rough diffusivity of $10^{-5}$ cm²/s and a concentration of about 10 mol/L, could supply up to about 0.2 mol/(m² s). The etch uses about 0.05 % of that. The equation counts only the oxidation. In concentrated peroxide tungsten dissolves as peroxotungstate species, which bind further peroxide, so three per atom is a lower bound. Even seven per atom would use only about 0.1 % of the supply. This estimate does not cover narrow, deep structures.

Galvanic coupling is not included. While tungsten and titanium nitride are both in contact with the bath and with each other, each can alter the other's etch rate. Once the last tungsten has gone, during the overetch, the nitride etches at its own rate again. The loss is proportional to the stop-layer rate, so an error in that rate passes in full into the loss. The stop-layer rate should therefore be measured both with and without tungsten in contact, and the higher value used for the selectivity that is compared with $S_{\min}$. Because the coupling depends on the ratio of the exposed areas, the measurements should cover the ratios that occur while the wafer clears.

The film rate needs the same care. If contact with bare nitride slows the remaining tungsten, the last point clears later and the other points wait longer. A film rate that drops by 10 % once the first point has cleared would raise the requirement from 22.0 to 23.3, if the end of the etch follows the later last clearing with the same $D$. With a process time fixed in advance, the exposure is unchanged and the overetch shrinks instead. The formula remains safe if the range of film rates is widened to include those found in contact with nitride, with $r$ again the midpoint of the range. It then asks for more than is needed, because it lets the slowest rate act from the start of the etch.

## Computed values

```
film thickness h = 50 nm, film rate r = 20 nm/min
stop layer = 3 nm, allowed loss L = 1.0 nm
half-ranges: thickness a = 4 %, film rate b = 5 %
stop-rate half-range c = 10 %, overetch D = 20 %
nominal clearing time = 150.0 s
first point clears at 137.14 s
last point clears at 164.21 s
process time T = 197.05 s
longest stop-layer exposure = 59.91 s
bracket 2(a+b)+D(1+a)(1+b) = 0.3984
bracket/(1-b^2) = 0.3994
minimum selectivity S_min = 21.97
largest nominal stop rate = 0.910 nm/min
largest local stop rate = 1.002 nm/min
S_min, thickness spread alone = 4.00
S_min, film-rate spread alone = 5.01
S_min, overetch alone = 10.00
S_min with c = 0 = 19.97
S_min with D = 0 = 9.92
small-spread rule = 19.00
S_min if a, b, c are 1 sigma, 3 covered = 53.0
simulated need, adverse map = 21.98
simulated need, stop slow where film fast = 17.99
simulated need, compensating map = 12.23
largest loss, random wafers at S_min = 0.939 nm
largest loss, extreme wafers at S_min = 1.001 nm
given selectivity = 15, largest overetch = 8.43 %
simulated loss at that overetch = 1.001 nm
rinse lag = 3 s
start delay = 5 s, half-range 2 s
bath = 298.15 K, bath error = 1 K
activation energies: film 0.5 eV, stop 0.7 eV
film rate factor, warm bath = 1.0672
stop rate factor, warm bath = 1.0954
needed S with rinse lag = 23.07 (+5.0 %)
needed S with start delay = 23.95 (+9.0 %)
needed S with warm bath = 27.53 (+25.3 %)
needed S with all three = 30.90 (+40.7 %)
loss at simple S_min with all three = 1.41 nm
planned time with start delay = 205.5 s
last clearing in cold bath = 182.4 s
H2O2 per W atom = 3, H2O formed = 2
W density = 19.25 g/cm3, molar mass = 183.84 g/mol
peroxide concentration = 9.79 mol/L
diffusivity = 1e-05 cm2/s, layer = 50 um
peroxide flux used = 1.05e-04 mol/(m2 s)
diffusion-limited flux = 1.96e-01 mol/(m2 s)
used/limit = 0.053 %
```
